# Strain-gradient imprint field in a shorted ferroelectric hafnia capacitor: test program

```python
"""
Result under test: a strain u(z) that changes by du across a film of thickness t
acts on the polarization P as an added field E_fl = f*du/t (f: flexocoupling, V),
so the hysteresis loop is centred at the applied field -E_fl (voltage -f*du).
Energy density: a P^2/2 + b P^4/4 - q u P^2 - f P du/dz - E P.
The loop is found from the extrema of the full equation of state, in SI units;
eps_b is the background permittivity, q the electrostrictive coupling.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, e, k, zero_Celsius
from scipy.optimize import minimize_scalar, brentq

MV_CM = 1e8          # V/m in one MV/cm
UC_CM2 = 1e-2        # C/m^2 in one uC/cm^2
NM = 1e-9

# chosen inputs
flexo = 5.0
strain_change = 0.005
thickness = 10 * NM
P_r = 20 * UC_CM2
E_c = 1.0 * MV_CM
eps_b = 5.0
q_strain = 1e10      # J m/C^2
relax_length = 3 * NM
layer = 0.5 * NM
eps_layer = 10.0
work_offset = 0.1    # V
breakdown = 4.0 * MV_CM
temperature = zero_Celsius + 85

# Landau coefficients giving the chosen remanence and coercive field
a = -1.5 * np.sqrt(3) * E_c / P_r
b = -a / P_r**2

gradient = strain_change / thickness
E_fl = flexo * gradient
V_fl = flexo * strain_change


def loop_centre_and_halfwidth(curve, span):
    """Switching points: maximum on the lower branch, minimum on the upper."""
    opts = {"xatol": 1e-8 * span}
    up = -minimize_scalar(lambda x: -curve(x), bounds=(-span, 0),
                          method="bounded", options=opts).fun
    down = minimize_scalar(curve, bounds=(0, span),
                           method="bounded", options=opts).fun
    return (up + down) / 2, (up - down) / 2


def film_loop(strain, t, f, q):
    """Loop of a film with non-uniform P(z) and its electrostatic field."""
    x, w = np.polynomial.legendre.leggauss(40)
    z, w = t * (x + 1) / 2, w / 2
    dz = 1e-4 * t
    slope = (strain(z + dz) - strain(z - dz)) / (2 * dz)
    stiffness = 1 / (epsilon_0 * eps_b)
    c = a - 2 * q * strain(z) + stiffness
    assert np.all(c > 0)
    root_scale = np.sqrt(c / (3 * b))

    def applied_field(h):
        # h = applied field + stiffness * mean P; local cubic c P + b P^3 = rhs
        rhs = h + f * slope
        P = 2 * root_scale * np.sinh(
            np.arcsinh(3 * rhs / (2 * c * root_scale)) / 3)
        assert np.allclose(c * P + b * P**3, rhs, rtol=1e-8, atol=1.0)
        return h - stiffness * np.sum(w * P)

    return loop_centre_and_halfwidth(applied_field, P_r * stiffness)


def linear(t):
    return lambda z: strain_change * z / t


def relaxing(z):
    return (strain_change * (1 - np.exp(-z / relax_length))
            / (1 - np.exp(-thickness / relax_length)))


def uniform(z):
    return strain_change + 0 * z


# loop displacement for a linear strain profile
centre_lin, half_lin = film_loop(linear(thickness), thickness, flexo, 0)
assert abs(centre_lin + E_fl) < 1e-5 * E_fl
assert abs(half_lin - E_c) < 1e-5 * E_c

# the voltage does not depend on thickness
centre_thick, _ = film_loop(linear(2 * thickness), 2 * thickness, flexo, 0)
assert abs(centre_thick * 2 * thickness + V_fl) < 1e-5 * V_fl

# curved profile with electrostriction: the centre stays close to -E_fl;
# the coercive field depends on the absolute strain (here u = 0 at the bottom)
centre_rel, half_rel = film_loop(relaxing, thickness, flexo, q_strain)
assert abs(centre_rel + E_fl) < 0.02 * E_fl

# neither electrostriction alone nor uniform strain displaces the centre
centre_nof, _ = film_loop(relaxing, thickness, 0, q_strain)
centre_uni, half_uni = film_loop(uniform, thickness, flexo, q_strain)
assert abs(centre_nof) < 1e-5 * E_fl
assert abs(centre_uni) < 1e-5 * E_fl
assert abs(half_uni - E_c) > 0.01 * E_c

# two states at zero voltage: energy difference and remanent offset
roots = np.sort(np.roots([b, 0, a, -E_fl]).real)
P_minus, P_plus = roots[0], roots[-1]


def energy(P):
    return a * P**2 / 2 + b * P**4 / 4 - E_fl * P


bias = energy(P_minus) - energy(P_plus)
offset = (P_plus + P_minus) / 2
assert abs(bias - 2 * P_r * E_fl) < 0.01 * bias
assert abs(offset - E_fl / (2 * abs(a))) < 0.01 * offset
thermal_volume = k * temperature / bias

# two coupling forms: same bulk equation, different total drive on rigid P
zs, fs = sp.symbols("z f")
us, Ps = sp.Function("u")(zs), sp.Function("P")(zs)
direct = -fs * Ps * us.diff(zs)
split = fs / 2 * (us * Ps.diff(zs) - Ps * us.diff(zs))


def bulk_equation(density):
    return sp.simplify(density.diff(Ps)
                       - density.diff(Ps.diff(zs)).diff(zs))


assert sp.simplify(bulk_equation(direct) - bulk_equation(split)) == 0
rigid = sp.Symbol("p")
profile = sp.Float(strain_change) * zs / thickness
split_rigid = split.subs(Ps, rigid).subs(us, profile).doit()
total = sp.integrate(split_rigid, (zs, 0, thickness))
E_split = float(-total.diff(rigid).subs(fs, flexo) / thickness)
assert abs(E_split / E_fl - 0.5) < 1e-9


# interfacial layer in series, with optional trapped sheet charge
def stack_voltage(P, sheet=0.0):
    E_film = a * P + b * P**3 - E_fl
    D_layer = epsilon_0 * eps_b * E_film + P + sheet
    return E_film * thickness + layer * D_layer / (epsilon_0 * eps_layer)


V_layer, _ = loop_centre_and_halfwidth(stack_voltage, P_r)
V_layer_formula = -E_fl * (thickness + eps_b * layer / eps_layer)
assert abs(V_layer - V_layer_formula) < 1e-5 * V_fl
sheet_equal = V_fl * epsilon_0 * eps_layer / layer
V_sheet, _ = loop_centre_and_halfwidth(
    lambda P: stack_voltage(P, sheet_equal), P_r)
assert abs(V_sheet - V_layer - V_fl) < 1e-5 * V_fl
P_stack = brentq(stack_voltage, 0.4 * P_r, P_r)
E_depol = a * P_stack + b * P_stack**3 - E_fl
assert E_depol < 0 and abs(E_depol) > E_fl

edge = 1e-4 * thickness
local_bottom = flexo * (relaxing(edge) - relaxing(-edge)) / (2 * edge)
local_top = flexo * (relaxing(thickness + edge)
                     - relaxing(thickness - edge)) / (2 * edge)


def show(label, value, unit, form=".4g"):
    print(f"{label}: {value:{form}} {unit}")


print("INPUTS (device values rough or round)")
show("flexocoupling coefficient", flexo, "V")
show("strain change", 100 * strain_change, "percent")
show("film thickness", thickness / NM, "nm")
show("remanent polarization", P_r / UC_CM2, "uC/cm2")
show("coercive field", E_c / MV_CM, "MV/cm")
show("background relative permittivity", eps_b, "(no unit)")
show("electrostrictive coupling q", q_strain, "J m/C2")
show("strain relaxation length", relax_length / NM, "nm")
show("interfacial layer thickness", layer / NM, "nm")
show("interfacial layer relative permittivity", eps_layer, "(no unit)")
show("rough breakdown field", breakdown / MV_CM, "MV/cm")
show("temperature of use", temperature, "K", ".2f")
print("MAIN RESULT")
show("strain gradient", gradient, "1/m")
show("flexoelectric field", E_fl, "V/m")
show("flexoelectric field", E_fl / MV_CM, "MV/cm")
show("flexoelectric voltage f*du", 1e3 * V_fl, "mV")
show("field / coercive field", 100 * E_fl / E_c, "percent")
print("LOOPS FROM THE EQUATION OF STATE")
show("Landau a", a, "V m/C")
show("Landau b", b, "V m5/C3")
show("centre, linear strain", centre_lin / MV_CM, "MV/cm", ".5f")
show("upper switching field", (centre_lin + half_lin) / MV_CM, "MV/cm", ".4f")
show("lower switching field", (centre_lin - half_lin) / MV_CM, "MV/cm", ".4f")
show("centre at doubled thickness", centre_thick / MV_CM, "MV/cm", ".5f")
show("centre, relaxing strain + electrostriction",
     centre_rel / MV_CM, "MV/cm", ".5f")
show("local flexo field at bottom, relaxing", local_bottom / MV_CM, "MV/cm")
show("local flexo field at top, relaxing", local_top / MV_CM, "MV/cm")
show("|centre| without flexocoupling below", 1e-5 * E_fl / MV_CM, "MV/cm")
show("coercive field, uniform strain", half_uni / MV_CM, "MV/cm")
show("coercive field, relaxing strain", half_rel / MV_CM, "MV/cm")
print("RETENTION")
show("energy difference of the states", bias * NM**3 / e * 1e3, "meV/nm3")
show("thermal energy", k * temperature / e * 1e3, "meV")
show("volume where difference = kT", thermal_volume / NM**3, "nm3")
show("remanent polarization offset", offset / UC_CM2, "uC/cm2")
print("NEGLECTED EFFECTS")
show("field with split coupling, rigid P", E_split / MV_CM, "MV/cm")
show("loop centre with interfacial layer", 1e3 * V_layer, "mV")
show("remanence with interfacial layer", P_stack / UC_CM2, "uC/cm2")
show("film field at zero voltage, with layer", E_depol / MV_CM, "MV/cm")
show("trapped charge giving the same voltage", sheet_equal / UC_CM2, "uC/cm2")
show("the same as a number density", sheet_equal / e * 1e-4, "1/cm2")
show("assumed work-function difference", work_offset, "eV")
show("its field across the film", work_offset / thickness / MV_CM, "MV/cm")
show("larger switching field / breakdown, linear strain, no layer",
     (E_c + E_fl) / breakdown, "(no unit)")
print("all tests passed")
```

Printed output:

```
INPUTS (device values rough or round)
flexocoupling coefficient: 5 V
strain change: 0.5 percent
film thickness: 10 nm
remanent polarization: 20 uC/cm2
coercive field: 1 MV/cm
background relative permittivity: 5 (no unit)
electrostrictive coupling q: 1e+10 J m/C2
strain relaxation length: 3 nm
interfacial layer thickness: 0.5 nm
interfacial layer relative permittivity: 10 (no unit)
rough breakdown field: 4 MV/cm
temperature of use: 358.15 K
MAIN RESULT
strain gradient: 5e+05 1/m
flexoelectric field: 2.5e+06 V/m
flexoelectric field: 0.025 MV/cm
flexoelectric voltage f*du: 25 mV
field / coercive field: 2.5 percent
LOOPS FROM THE EQUATION OF STATE
Landau a: -1.299e+09 V m/C
Landau b: 3.248e+10 V m5/C3
centre, linear strain: -0.02500 MV/cm
upper switching field: 0.9750 MV/cm
lower switching field: -1.0250 MV/cm
centre at doubled thickness: -0.01250 MV/cm
centre, relaxing strain + electrostriction: -0.02498 MV/cm
local flexo field at bottom, relaxing: 0.08642 MV/cm
local flexo field at top, relaxing: 0.003083 MV/cm
|centre| without flexocoupling below: 2.5e-07 MV/cm
coercive field, uniform strain: 1.118 MV/cm
coercive field, relaxing strain: 1.086 MV/cm
RETENTION
energy difference of the states: 6.241 meV/nm3
thermal energy: 30.86 meV
volume where difference = kT: 4.945 nm3
remanent polarization offset: 0.09623 uC/cm2
NEGLECTED EFFECTS
field with split coupling, rigid P: 0.0125 MV/cm
loop centre with interfacial layer: -25.63 mV
remanence with interfacial layer: 15.34 uC/cm2
film field at zero voltage, with layer: -0.8452 MV/cm
trapped charge giving the same voltage: 0.4427 uC/cm2
the same as a number density: 2.763e+12 1/cm2
assumed work-function difference: 0.1 eV
its field across the film: 0.1 MV/cm
larger switching field / breakdown, linear strain, no layer: 0.2562 (no unit)
all tests passed
```
